# Where a naive Bernoulli function should switch to its quadratic polynomial: a numerical check

```python
"""
Result under test: the naive double-precision Bernoulli function
    B(x) = x / (exp(x) - 1)
should switch to P(x) = 1 - x/2 + x^2/12 at |x| = (720 u)^(1/5),
where u = 2^-53 is the unit roundoff. There the worst roundoff u/x
equals the truncation error x^4/720.
The example is an edge of a Scharfetter-Gummel mesh:
    J = (q mu VT / h) [n2 B(x) - n1 B(-x)],  x = (psi2 - psi1)/VT,
with VT = kT/q, node densities n1, n2, mobility mu and spacing h.
"""
import math
from fractions import Fraction
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import airy

mp.mp.dps = 40
rng = np.random.default_rng(7)
u = 2.0**-53


def naive(x):
    return x / (math.exp(x) - 1.0)


def taylor(x):
    return 1.0 + x * (-0.5 + x / 12.0)


def reference(x):
    x = mp.mpf(x)
    return x / (mp.exp(x) - 1)


def exact_polynomial(x):
    x = mp.mpf(x)
    return 1 - x / 2 + x**2 / 12


x_switch = (720 * u) ** 0.2
x_negative = (360 * u) ** 0.2
worst_predicted = u / x_switch

# Taylor series from symbolic algebra, then the size of the truncation error
s = sp.symbols("s")
series = sp.series(s / (sp.exp(s) - 1), s, 0, 7).removeO()
claimed = 1 - s/2 + s**2/12 - s**4/720 + s**6/30240
assert sp.expand(series - claimed) == 0
for x in (x_switch, -x_switch, 0.1):
    ratio = (exact_polynomial(x) - reference(x)) / (mp.mpf(x)**4 / 720)
    assert abs(ratio - (1 - mp.mpf(x)**2 / 42)) < 1e-6

# The subtraction is exact: compare with rational arithmetic
for x in rng.uniform(-0.69, 0.69, 2000):
    e = math.exp(float(x))
    assert Fraction(e - 1.0) == Fraction(e) - 1

# Roundoff envelope of the naive form, in units of u/|x|
envelope = {}
for sign, expected in ((1, 1.0), (-1, 0.5)):
    for center in (1e-6, 1e-4, 3e-3):
        points = sign * center * rng.uniform(0.99, 1.01, 1500)
        scaled = [abs(float(naive(float(x)) - reference(float(x))))
                  * abs(float(x)) / u for x in points]
        envelope[sign, center] = max(scaled)
        assert abs(max(scaled) / expected - 1) < 0.05

# Locate the crossing from measured errors, without the formula
edges = np.exp(np.arange(math.log(1e-3), math.log(6e-3), 0.02))
crossing = {}
errors = {}
for sign in (1, -1):
    xs = np.sort(np.exp(rng.uniform(math.log(edges[0]),
                                    math.log(edges[-1]), 24000)))
    err_naive = np.empty(xs.size)
    err_taylor = np.empty(xs.size)
    for i, magnitude in enumerate(xs):
        x = sign * float(magnitude)
        ref = reference(x)
        err_naive[i] = abs(float(naive(x) - ref))
        err_taylor[i] = abs(float(taylor(x) - ref))
    errors[sign] = (xs, err_naive, err_taylor)
    for left, right in zip(edges[:-1], edges[1:]):
        inside = (xs >= left) & (xs < right)
        if err_taylor[inside].max() > err_naive[inside].max():
            crossing[sign] = math.sqrt(left * right)
            break
assert abs(crossing[1] / x_switch - 1) < 0.03      # bins are 2 percent wide
assert abs(crossing[-1] / x_negative - 1) < 0.03


def worst_error(switch):
    """Largest measured error of the switched function, both signs."""
    result = 0.0
    for xs, err_naive, err_taylor in errors.values():
        result = max(result, err_taylor[xs < switch].max(),
                     err_naive[xs >= switch].max())
    return result


worst_best = worst_error(x_switch)
penalty_low = worst_error(x_switch / 2) / worst_best
penalty_high = worst_error(2 * x_switch) / worst_best
assert abs(worst_best / worst_predicted - 1) < 0.03
assert abs(penalty_low / 2 - 1) < 0.05
assert abs(penalty_high / 16 - 1) < 0.05

# Balance with the full B(x) instead of leading orders
full_root = mp.findroot(
    lambda x: ((exact_polynomial(x) - reference(x)) * x
               / (u * reference(x)**2) - 1), (0.002, 0.003))
full_shift = float(full_root / x_switch - 1)
assert abs(full_shift) < 1e-3

# Failure of the naive denominator, and the expm1 alternative
x_fail = 1e-16
assert math.exp(x_fail) - 1.0 == 0.0
expm1_error = 0.0
for magnitude in np.exp(rng.uniform(math.log(1e-8), 0.0, 2000)):
    for x in (float(magnitude), -float(magnitude)):
        ref = reference(x)
        rel = abs(float((x / math.expm1(x) - ref) / ref))
        expm1_error = max(expm1_error, rel)
assert expm1_error < 4 * u

# Example: rough typical values for a Ga2O3 transistor channel
temperature = 300.0          # K
density = 1e17               # cm^-3
mobility = 100.0             # cm^2/Vs
spacing_nm = 1.0
mass_ratio = 0.28            # effective mass / electron mass
v_sat = 1e7                  # cm/s
breakdown = 8.0              # MV/cm
hot_temperature = 450.0      # K
VT = const.k * temperature / const.e
drop = x_switch * VT
field = drop / (spacing_nm * 1e-7)                      # V/cm
J_scale = const.e * mobility * VT * density / (spacing_nm * 1e-7)


def equilibrium_residual(function, x):
    """J / J_scale for n2 = n1 exp(x); the true value is zero."""
    return abs(float(mp.exp(mp.mpf(x)) * function(x) - function(-x)))


def switched(x):
    return taylor(x) if abs(x) < x_switch else naive(x)


x_small = 1e-6
small_points = [float(v) for v in x_small * rng.uniform(0.99, 1.01, 2000)]
above_points = [float(v) for v in x_switch * rng.uniform(1.0, 1.02, 2000)]
res_naive = max(equilibrium_residual(naive, x) for x in small_points)
res_switched = max(equilibrium_residual(switched, x) for x in small_points)
res_above = max(equilibrium_residual(switched, x) for x in above_points)
assert 0.8 < res_naive / (1.5 * u / x_small) < 1.03
assert 0.8 < res_above / (1.5 * u / x_switch) < 1.03
assert res_switched < 1.6 * u
res_truncation = equilibrium_residual(exact_polynomial, x_switch)
assert abs(res_truncation / u - 1) < 0.01


# Neglected effects for the same edge
def band_density(mass):
    """Effective density of states in cm^-3."""
    return 2e-6 * (mass * const.m_e * const.k * temperature
                   / (2 * math.pi * const.hbar**2)) ** 1.5


def einstein_excess(mass):
    """Relative excess of q D/(mu kT) over one, from Fermi integrals."""
    filling = density / band_density(mass)
    z = mp.findroot(lambda z: -mp.polylog(1.5, -z) - filling,
                    (filling, 1.1 * filling))
    return float(mp.re(mp.polylog(1.5, -z) / mp.polylog(0.5, -z))) - 1


Nc = band_density(mass_ratio)
excess = einstein_excess(mass_ratio)
excess_light = einstein_excess(0.9 * mass_ratio)
assert abs(excess / (density / (2**1.5 * Nc)) - 1) < 0.03

# Thermal density in a uniform field: quantum/classical = exp(a^3/12),
# a^3 = (hbar q F)^2 / (2 m (kT)^3), checked by Airy-function quadrature
for a in (1.0, 1.5):
    integral = quad(lambda t: airy(t)[0]**2 * math.exp(a * t),
                    -40, 12, limit=600)[0]
    assert abs(integral * 2 * math.sqrt(math.pi * a)
               / math.exp(a**3 / 12) - 1) < 1e-6
a_cubed = ((const.hbar * const.e * field * 100)**2
           / (2 * mass_ratio * const.m_e * (const.k * temperature)**3))
quantum_shift = math.expm1(a_cubed / 12)
velocity_ratio = mobility * field / v_sat
breakdown_ratio = field * 1e-6 / breakdown
hot_drop = x_switch * const.k * hot_temperature / const.e
assert max(excess, velocity_ratio, breakdown_ratio, quantum_shift) < 0.05

print(f"unit roundoff u = {u:.4e} (dimensionless)")
print(f"switch x* = {x_switch:.4e} (dimensionless)")
print(f"switch, negative side alone = {x_negative:.4e} (dimensionless)")
print(f"measured crossing, x > 0 = {crossing[1]:.3e} (dimensionless)")
print(f"measured crossing, x < 0 = {-crossing[-1]:.3e} (dimensionless)")
print(f"predicted worst error u/x* = {worst_predicted:.3e} (dimensionless)")
print(f"measured worst error = {worst_best:.3e} (dimensionless)")
print(f"shift of x* from full balance = {100*full_shift:.3f} %")
for (sign, center), value in envelope.items():
    print(f"envelope*|x|/u near x={sign*center:.0e}: {value:.3f} (no unit)")
print(f"error factor, switch at x*/2 = {penalty_low:.2f} (no unit)")
print(f"error factor, switch at 2x* = {penalty_high:.2f} (no unit)")
print(f"naive denominator at x={x_fail:.0e}: {math.exp(x_fail)-1.0} (no unit)")
print(f"worst relative error with expm1 = {expm1_error:.2e} (no unit)")
print(f"temperature = {temperature:.0f} K")
print(f"electron density = {density:.1e} cm^-3")
print(f"mobility = {mobility:.0f} cm^2/Vs")
print(f"mesh spacing = {spacing_nm:.1f} nm")
print(f"thermal voltage = {1e3*VT:.3f} mV")
print(f"potential drop at switch = {1e3*drop:.4f} mV")
print(f"field at switch = {field:.1f} V/cm")
print(f"current scale = {J_scale:.3e} A/cm^2")
print(f"small test argument = {x_small:.0e} (dimensionless)")
print(f"small test drop = {1e9*x_small*VT:.2f} nV")
print(f"spurious J, naive, small x = {J_scale*res_naive:.2e} A/cm^2")
print(f"spurious J, switched, small x = {J_scale*res_switched:.2e} A/cm^2")
print(f"spurious J just above switch = {J_scale*res_above:.2e} A/cm^2")
print(f"truncation part of J at x* = {J_scale*res_truncation:.2e} A/cm^2")
print(f"effective mass (rough) = {mass_ratio:.2f} electron masses")
print(f"band density of states = {Nc:.2e} cm^-3")
print(f"degeneracy correction to D/mu = {100*excess:.2f} %")
print(f"same, mass 10 % lower = {100*excess_light:.2f} %")
print(f"saturation velocity (rough) = {v_sat:.0e} cm/s")
print(f"drift / saturation velocity = {100*velocity_ratio:.2f} %")
print(f"breakdown field (rough) = {breakdown:.0f} MV/cm")
print(f"field / breakdown field = {breakdown_ratio:.1e} (no unit)")
print(f"quantum density shift, uniform field = {quantum_shift:.1e} (no unit)")
print(f"drop at switch, {hot_temperature:.0f} K = {1e3*hot_drop:.4f} mV")
print("verified")
```

Running it gives:

```
unit roundoff u = 1.1102e-16 (dimensionless)
switch x* = 2.4019e-03 (dimensionless)
switch, negative side alone = 2.0909e-03 (dimensionless)
measured crossing, x > 0 = 2.387e-03 (dimensionless)
measured crossing, x < 0 = -2.117e-03 (dimensionless)
predicted worst error u/x* = 4.622e-14 (dimensionless)
measured worst error = 4.631e-14 (dimensionless)
shift of x* from full balance = -0.048 %
envelope*|x|/u near x=1e-06: 0.999 (no unit)
envelope*|x|/u near x=1e-04: 1.000 (no unit)
envelope*|x|/u near x=3e-03: 1.002 (no unit)
envelope*|x|/u near x=-1e-06: 0.500 (no unit)
envelope*|x|/u near x=-1e-04: 0.500 (no unit)
envelope*|x|/u near x=-3e-03: 0.505 (no unit)
error factor, switch at x*/2 = 1.95 (no unit)
error factor, switch at 2x* = 15.96 (no unit)
naive denominator at x=1e-16: 0.0 (no unit)
worst relative error with expm1 = 2.14e-16 (no unit)
temperature = 300 K
electron density = 1.0e+17 cm^-3
mobility = 100 cm^2/Vs
mesh spacing = 1.0 nm
thermal voltage = 25.852 mV
potential drop at switch = 0.0621 mV
field at switch = 620.9 V/cm
current scale = 4.142e+05 A/cm^2
small test argument = 1e-06 (dimensionless)
small test drop = 25.85 nV
spurious J, naive, small x = 6.66e-05 A/cm^2
spurious J, switched, small x = 6.66e-11 A/cm^2
spurious J just above switch = 2.80e-08 A/cm^2
truncation part of J at x* = 4.60e-11 A/cm^2
effective mass (rough) = 0.28 electron masses
band density of states = 3.72e+18 cm^-3
degeneracy correction to D/mu = 0.95 %
same, mass 10 % lower = 1.11 %
saturation velocity (rough) = 1e+07 cm/s
drift / saturation velocity = 0.62 %
breakdown field (rough) = 8 MV/cm
field / breakdown field = 7.8e-05 (no unit)
quantum density shift, uniform field = 2.5e-06 (no unit)
drop at switch, 450 K = 0.0931 mV
verified
```
